**Source iteration for gray phonons: the arctangent law in a thick slab**

An error wave of wavevector \(k\) is multiplied by \(\arctan(x)/x\) per iteration, where \(x=k\Lambda\) and \(\Lambda\) is the free path. The program builds the iteration matrix of a slab by sweeping the Boltzmann equation along discrete directions. It asserts that the ten slowest modes follow the arctangent law, that a point disturbance spreads as a random walk, and that the law fails when the slab is one free path thick. For a 100 nm film with rough LiF values, the output shows 1530 iterations per decade of error. Stopping at a change below 0.001 K leaves an error of 0.66 K, and the program asserts that the last change predicts this error. On the program's cells, which are much thinner than a free path, a diffusion correction lowers the largest factor from 0.9985 to about 0.22. On cells several free paths thick the same correction can make the iteration diverge. A spread of free paths slows convergence by an estimated 2.3 times, and rough contact resistance slows it by 7.3 times.

## Verification by program

```python
"""
Source iteration for the steady gray phonon Boltzmann equation.

Result under test: an error mode of wavevector k is multiplied in each
iteration by arctan(x)/x, x = k * free path. In a thick slab with black
isothermal walls the slowest mode has k = pi/(L + 2*z0*free path), so the
number of iterations grows as the square of thickness over free path.

Symbols: L thickness; z0 extrapolation length in free paths; mu direction
cosine; rho largest factor per iteration. Lengths inside the solver are in
free paths. Temperatures are rises above the cold wall, in K.
The material inputs are rough typical values for solid LiF near 300 K.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import eigvalsh, eigvals, solve
from scipy.optimize import brentq, minimize_scalar

nodes, weights = np.polynomial.legendre.leggauss(16)
MU = 0.5 * (nodes + 1.0)
WEIGHT = 0.5 * weights


def factor(x):
    return np.arctan(x) / x


def loss(x):
    """1 - arctan(x)/x without cancellation at small x."""
    return x**2 / 3 - x**4 / 5 if x < 1e-2 else 1 - np.arctan(x) / x


def sweep(source, left, right, width):
    """Solve the transport equation for a source constant in each cell.

    Each column of source is a separate problem. Returns the angular mean
    in each cell and the outgoing integrals of mu*T at both walls.
    """
    count, columns = source.shape
    depth = (width / MU)[:, None]
    attenuation = np.exp(-depth)
    mean = np.zeros((count, columns))
    outgoing = []
    for entry, order in ((left, range(count)),
                         (right, range(count - 1, -1, -1))):
        beam = np.full((len(MU), columns), float(entry))
        for i in order:
            after = beam * attenuation + source[i] * (1 - attenuation)
            mean[i] += 0.5 * WEIGHT @ (source[i] - (after - beam) / depth)
            beam = after
        outgoing.append((WEIGHT * MU) @ beam)
    out_right, out_left = outgoing
    return mean, out_left, out_right


def largest_eigenvalue(matrix):
    return eigvalsh(matrix)[-1]


# ---- material inputs and gray free path ------------------------------
conductivity = 14.0          # W/(m K), rough
speed = 5000.0               # m/s, rough
lattice = 0.403e-9           # m, rough; 8 atoms per cubic cell
contact = 1.0e8              # W/(m2 K), rough
temperature = 300.0          # K
thickness = 100e-9           # m
drop = 10.0                  # K
atom_density = 8 / lattice**3
debye = (const.hbar * speed / const.k
         * (6 * np.pi**2 * atom_density)**(1 / 3))
y_max = debye / temperature


def mode_heat(y):
    return y**4 * np.exp(y) / np.expm1(y)**2


heat_integral = quad(mode_heat, 0, y_max)[0]
heat_capacity = 9 * atom_density * const.k * heat_integral / y_max**3
free_path = 3 * conductivity / (heat_capacity * speed)
slab = thickness / free_path

# ---- one cosine error mode, followed along its rays ------------------
gx, gw = np.polynomial.legendre.leggauss(200)
path, path_weight = 20 * (gx + 1), 20 * gw
position = 0.37
for x in (0.1, 1.0, 5.0):
    phase = x * (position - gx[:, None] * path[None, :])
    averaged = 0.5 * gw @ (np.cos(phase) @ (path_weight * np.exp(-path)))
    assert abs(averaged - factor(x) * np.cos(x * position)) < 1e-8

# ---- slab operator and steady solution -------------------------------
cells = 600
width = slab / cells
identity = np.eye(cells)
operator, out_left_row, out_right_row = sweep(identity, 0, 0, width)
drive = sweep(np.zeros((cells, 1)), drop, 0, width)[0][:, 0]
steady = solve(identity - operator, drive)
middle = cells // 2
slope = (steady[middle - 50] - steady[middle + 50]) / (100 * width)
z0 = 0.5 * (drop / slope - slab)


def wall_fluxes(profile):
    _, out_left, out_right = sweep(profile[:, None], drop, 0, width)
    scale = heat_capacity * speed / 2
    return scale * (drop / 2 - out_left[0]), scale * out_right[0]


steady_left, steady_right = wall_fluxes(steady)
flux_formula = conductivity * drop / (thickness + 2 * z0 * free_path)
assert abs(steady_left / steady_right - 1) < 1e-6
# The constant source in each cell adds an error of order width squared.
assert abs(steady_left / flux_formula - 1) < 0.005

# ---- slab eigenvalues against the arctangent law ---------------------
spectrum = eigvalsh(operator)[::-1]
for m in range(1, 11):
    predicted = factor(m * np.pi / (slab + 2 * z0))
    # The extrapolation length drifts slightly for shorter waves.
    tolerance = 0.005 if m == 1 else 0.02
    assert abs((1 - spectrum[m - 1]) / (1 - predicted) - 1) < tolerance
rho = spectrum[0]
x_slow = np.pi / (slab + 2 * z0)
per_decade = np.log(10) / -np.log(rho)

# ---- iterations spread a point disturbance as a random walk ----------
flights = 30
spot = identity[middle].copy()
for _ in range(flights):
    spot = operator @ spot
offset = (np.arange(cells) - middle) * width
variance = spot @ offset**2 / spot.sum()
assert abs(variance / (2 * flights / 3) - 1) < 0.01

# ---- dependence on thickness, including a thin slab ------------------
table = []
for size in (1, 10, 100):
    number = max(40, 10 * size)
    matrix = sweep(np.eye(number), 0, 0, size / number)[0]
    table.append((size, largest_eigenvalue(matrix),
                  factor(np.pi / (size + 2 * z0))))
assert table[0][2] - table[0][1] > 0.05
for size, found, predicted in table[1:]:
    assert abs((1 - found) / (1 - predicted) - 1) < 0.02

# ---- actual iteration from a cold film -------------------------------
target = 1e-3                # K, used for both stopping rules
profile = np.zeros(cells)
false_stop = None
for iteration in range(1, 20001):
    updated = operator @ profile + drive
    change = np.max(np.abs(updated - profile))
    profile = updated
    error = np.max(np.abs(profile - steady))
    if iteration == 100:
        centre_100 = profile[middle]
    if false_stop is None and change < target:
        false_stop = iteration
        hidden_error = error
        estimated_error = change * rho / (1 - rho)
        false_left, false_right = wall_fluxes(profile)
    if error < target:
        break
true_stop = iteration
assert error < target and false_stop is not None
assert abs(hidden_error / estimated_error - 1) < 0.02
predicted_stop = np.log(2 * drop / np.pi / target) / -np.log(factor(x_slow))
assert abs(true_stop / predicted_stop - 1) < 0.02

# ---- removing the long waves by a diffusion solve --------------------
diffusion = (2 * identity - np.eye(cells, k=1)
             - np.eye(cells, k=-1)) / (3 * width**2)
edge = (1 / width + 1 / (z0 + width / 2)) / (3 * width)
diffusion[0, 0] = diffusion[-1, -1] = edge
corrected = operator - solve(diffusion, identity - operator)
rho_corrected = np.max(np.abs(eigvals(corrected)))
best = minimize_scalar(lambda x: -(factor(x) - 3 * loss(x) / x**2),
                       bounds=(0.1, 20), method="bounded")
assert rho_corrected < 0.35
small = 0.05
assert abs((factor(small) - 3 * loss(small) / small**2)
           / (4 * small**2 / 15) - 1) < 0.01

# ---- neglected: spread of free paths, varying as 1/frequency^2 -------
path_scale = heat_integral / quad(lambda y: mode_heat(y) / y**2,
                                  0, y_max)[0]
rate_integral = quad(lambda y: mode_heat(y) * y**2, 0, y_max)[0]


def spectral_loss(k):
    value = quad(lambda y: mode_heat(y) * y**2 * loss(k * path_scale / y**2),
                 0, y_max, points=[0.02, 0.1], limit=200,
                 epsabs=0, epsrel=1e-8)[0]
    return value / rate_integral


mean_inverse_path = rate_integral / (path_scale * heat_integral)
tiny = 1e-4
# Rare very long paths leave a correction of order sqrt(tiny).
assert abs(spectral_loss(tiny) / (tiny**2 / (3 * mean_inverse_path))
           - 1) < 0.03
spectral_slowdown = loss(x_slow) / spectral_loss(x_slow)
assert spectral_slowdown > 1

# ---- neglected: contact resistance, as partly reflecting walls -------
contact_length = conductivity / contact
extra = contact_length / free_path - z0
transmissivity = 1 / (1 + 0.75 * extra)
empty = np.zeros((cells, 1))
from_left = sweep(empty, 1, 0, width)[0][:, 0]
from_right = sweep(empty, 0, 1, width)[0][:, 0]
reflecting = operator + 2 * (1 - transmissivity) * (
    np.outer(from_left, out_left_row) + np.outer(from_right, out_right_row))
rho_contact = largest_eigenvalue(reflecting)
root = brentq(lambda q: q * np.tan(q) - thickness / (2 * contact_length),
              1e-6, np.pi / 2 - 1e-6)
assert abs((1 - rho_contact) / loss(2 * root / slab) - 1) < 0.02
contact_slowdown = np.log(rho) / np.log(rho_contact)

# ---- neglected: temperature dependence and wave nature ---------------
count_variation = 2 * drop / temperature
wavelength = const.h * speed / (const.k * temperature)

# ---- printed numbers -------------------------------------------------
print("INPUTS (material values rough)")
print(f"conductivity: {conductivity:.0f} W/(m K)")
print(f"sound speed: {speed:.0f} m/s")
print(f"cubic lattice constant: {lattice*1e9:.3f} nm")
print(f"contact conductance: {contact/1e6:.0f} MW/(m2 K)")
print(f"mean temperature: {temperature:.0f} K")
print(f"film thickness: {thickness*1e9:.0f} nm")
print(f"wall temperature difference: {drop:.0f} K")
print("DERIVED")
print(f"Debye temperature: {debye:.0f} K")
print(f"heat capacity: {heat_capacity/1e6:.2f} MJ/(m3 K)")
print(f"gray free path: {free_path*1e9:.2f} nm")
print(f"thickness / free path: {slab:.1f}")
print(f"extrapolation length / free path: {z0:.4f}")
print("FACTOR PER ITERATION")
for x in (0.1, 1.0, 10.0):
    print(f"arctan(x)/x at x = {x:g}: {factor(x):.5f}")
print(f"x of slowest film mode: {x_slow:.5f}")
print(f"film factor, arctangent law: {factor(x_slow):.6f}")
print(f"film factor, slab operator: {rho:.6f}")
print(f"iterations per decade of error: {per_decade:.0f}")
print(f"variance after {flights} iterations: {variance:.2f} free paths^2")
for size, found, predicted in table:
    print(f"L/free path {size}: operator {found:.6f}, law {predicted:.6f}")
print("ITERATION FROM A COLD FILM")
print(f"rise in the cell just past the centre after 100 iterations: {centre_100:.3f} K")
print(f"converged centre rise: {steady[middle-1:middle+1].mean():.3f} K")
print(f"threshold for change and for error: {target:.3f} K")
print(f"iterations until change is below threshold: {false_stop}")
print(f"true largest error at that point: {hidden_error:.3f} K")
print(f"error estimated from last change: {estimated_error:.3f} K")
print(f"hot-wall flux at that point: {false_left/1e6:.0f} MW/m2")
print(f"cold-wall flux at that point: {false_right/1e6:.0f} MW/m2")
print(f"converged flux: {steady_left/1e6:.0f} MW/m2")
print(f"iterations until error is below threshold: {true_stop}")
print(f"same count from slowest-mode formula: {predicted_stop:.0f}")
print("WITH DIFFUSION CORRECTION")
print(f"largest factor, film operator: {rho_corrected:.4f}")
print(f"largest factor, Fourier formula: {-best.fun:.4f} at x = {best.x:.2f}")
print("NEGLECTED EFFECTS")
print(f"slowdown from spread of free paths: {spectral_slowdown:.2f} times")
print(f"contact length: {contact_length*1e9:.0f} nm")
print(f"wall transmissivity for that contact: {transmissivity:.4f}")
print(f"slowdown from contact resistance: {contact_slowdown:.2f} times")
print(f"wall-to-wall change of squared path if path goes as 1/T: {100*count_variation:.1f} %")
print(f"thermal phonon wavelength h*v/(k*T): {wavelength*1e9:.2f} nm")
print(f"wavelength / free path: {wavelength/free_path:.2f}")
print("finished without a failed check")
```

Printed output:

```
INPUTS (material values rough)
conductivity: 14 W/(m K)
sound speed: 5000 m/s
cubic lattice constant: 0.403 nm
contact conductance: 100 MW/(m2 K)
mean temperature: 300 K
film thickness: 100 nm
wall temperature difference: 10 K
DERIVED
Debye temperature: 739 K
heat capacity: 3.81 MJ/(m3 K)
gray free path: 2.21 nm
thickness / free path: 45.3
extrapolation length / free path: 0.7110
FACTOR PER ITERATION
arctan(x)/x at x = 0.1: 0.99669
arctan(x)/x at x = 1: 0.78540
arctan(x)/x at x = 10: 0.14711
x of slowest film mode: 0.06721
film factor, arctangent law: 0.998498
film factor, slab operator: 0.998496
iterations per decade of error: 1530
variance after 30 iterations: 20.02 free paths^2
L/free path 1: operator 0.619002, law 0.704674
L/free path 10: operator 0.975673, law 0.975869
L/free path 100: operator 0.999680, law 0.999680
ITERATION FROM A COLD FILM
rise in the cell just past the centre after 100 iterations: 0.049 K
converged centre rise: 5.000 K
threshold for change and for error: 0.001 K
iterations until change is below threshold: 1502
true largest error at that point: 0.663 K
error estimated from last change: 0.663 K
hot-wall flux at that point: 1642 MW/m2
cold-wall flux at that point: 1078 MW/m2
converged flux: 1359 MW/m2
iterations until error is below threshold: 5820
same count from slowest-mode formula: 5829
WITH DIFFUSION CORRECTION
largest factor, film operator: 0.2218
largest factor, Fourier formula: 0.2247 at x = 2.53
NEGLECTED EFFECTS
slowdown from spread of free paths: 2.29 times
contact length: 140 nm
wall transmissivity for that contact: 0.0208
slowdown from contact resistance: 7.28 times
wall-to-wall change of squared path if path goes as 1/T: 6.7 %
thermal phonon wavelength h*v/(k*T): 0.80 nm
wavelength / free path: 0.36
finished without a failed check
```
